**Cosine emission through a refracting surface barrier**

The program examines the external flux $J'=F(E'+U)[E'/(E'+U)]\cos\theta'$, where $U$ is the barrier height, $E'$ the external energy, $\theta'$ the exit angle from the normal, and $F(E)\cos\theta$ the internal crossing flux. It asserts the symbolic Jacobian and compares Newtonian trajectories through a smooth planar barrier with the refraction rule, the escape fraction and the cosine law. A shallow corrugated barrier must also reproduce the escape fraction and the cosine law within the stated tolerances. A sampled $E^{-2}$ cascade is compared with the predicted energy spectrum and with a cosine distribution in four energy windows. An anisotropic cascade supplies a case in which the cosine law fails, increasingly so at high energy. For a 6 eV barrier and 5 eV external atoms, the output gives an escape fraction of 0.4545 and mean angles of 27.14° inside and 45.00° outside for the escaping atoms. The estimates for beam memory and ionization use chosen models, not measured zirconium properties. For beam memory the internal density is taken as $1-\kappa\cos\theta$ with $\kappa=\sqrt{(E'+U)/E_{\mathrm{ion}}}$, where $E_{\mathrm{ion}}$ is the beam energy. This $\kappa$ is low: hard-sphere cascades in zirconium give about twice as much for an argon beam and three times as much for a zirconium beam. The printed beam-memory values therefore show the sign of the effect and its growth with energy, but understate its size.

## Verification by program

```python
"""
Result under test: a planar barrier U refracts sputtered atoms away from the
normal, but an isotropic internal density still gives the external flux
    J(E_out, direction) = F(E_out+U) * E_out/(E_out+U) * cos(theta_out).
E_in, E_out: kinetic energies inside and outside (eV), E_out = E_in - U.
theta_in, theta_out: angles from the outward surface normal.
F(E_in)*cos(theta_in): internal flux per energy, solid angle and surface area.
Trajectories use unit mass, energy in eV and length in angstrom; the paths do
not depend on the mass. The real Zr mass enters only the wavelength and speed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit
from scipy.stats import qmc

U = 6.0                 # rough surface barrier of Zr, eV
E_out = 5.0             # chosen external energy, eV
E_in = E_out + U
E_ion = 1000.0          # chosen beam energy, eV
step_length = 0.25      # logistic barrier length, angstrom
period = 3.2            # corrugation period, angstrom
height = 0.10           # corrugation amplitude, angstrom
mass_u = 91.224         # Zr atomic mass, u
temperature = 300.0     # K
v_ionization = 5000.0   # chosen ionization velocity, m/s

# Symbolic Jacobian of the map from external to internal variables.
e, m, u = sp.symbols("e m u", positive=True)
inside_energy = e + u
inside_cos = sp.sqrt((e * m**2 + u) / (e + u))
jacobian = sp.Matrix([inside_energy, inside_cos]).jacobian([e, m]).det()
assert sp.simplify(jacobian * inside_cos - e * m / (e + u)) == 0


def fly(amplitude, points):
    """Newtonian flight of an isotropic cascade through a smooth barrier."""
    sin2 = points[:, 0]             # uniform for a flux from isotropic density
    azimuth = 2 * np.pi * points[:, 1]
    x = period * points[:, 2]
    z = np.full(len(x), -3.0)
    speed = np.sqrt(2 * E_in)
    vx = speed * np.sqrt(sin2) * np.cos(azimuth)
    vy = speed * np.sqrt(sin2) * np.sin(azimuth)
    vz = speed * np.sqrt(1 - sin2)
    k = 2 * np.pi / period
    dt = 0.02
    for _ in range(1500):
        x += 0.5 * dt * vx
        z += 0.5 * dt * vz
        if amplitude:
            s = expit((z - amplitude * np.cos(k * x)) / step_length)
        else:
            s = expit(z / step_length)
        force_z = -U * s * (1 - s) / step_length
        vz += dt * force_z
        if amplitude:
            vx += dt * force_z * amplitude * k * np.sin(k * x)
        x += 0.5 * dt * vx
        z += 0.5 * dt * vz
    escaped = (z > 3.0) & (vz > 0)
    energy = 0.5 * (vx**2 + vy**2 + vz**2)
    cos2 = vz**2 / (2 * energy)
    return escaped, energy, cos2


points = qmc.Sobol(3, seed=11).random_base2(15)
flat_esc, flat_energy, flat_cos2 = fly(0.0, points)
rough_esc, rough_energy, rough_cos2 = fly(height, points)
sin2_in = points[:, 0]

# Refraction, escape fraction and cosine law from the trajectories.
refraction_error = np.max(np.abs(
    1 - flat_cos2[flat_esc] - E_in / E_out * sin2_in[flat_esc]))
assert refraction_error < 2e-3
assert np.all(1 - flat_cos2[flat_esc] > sin2_in[flat_esc] - 1e-4)
fifths = np.linspace(0, 1, 6)
shares = []
for esc, energy, cos2 in ((flat_esc, flat_energy, flat_cos2),
                          (rough_esc, rough_energy, rough_cos2)):
    assert np.max(np.abs(energy[esc] - E_out)) < 0.02
    # A few slow grazing atoms are still near the surface at the final time.
    assert abs(esc.mean() - E_out / E_in) < 0.005
    share = np.histogram(cos2[esc], fifths)[0] / esc.sum()
    assert np.max(np.abs(share - 0.2)) < 0.01
    shares.append(share)
angle_in = np.degrees(np.arcsin(np.sqrt(sin2_in)))
angle_flat = np.degrees(np.arccos(np.sqrt(flat_cos2)))
angle_rough = np.degrees(np.arccos(np.sqrt(rough_cos2)))
both = flat_esc & rough_esc
angle_change = np.sqrt(np.mean((angle_rough[both] - angle_flat[both])**2))
collector = np.mean(angle_flat[flat_esc] < 30.0)
assert abs(collector - np.sin(np.radians(30))**2) < 0.005

# Cascade with F proportional to E_in**-2, transformed by momentum components.
sample = qmc.Sobol(2, seed=23).random_base2(21)
cascade_energy = U / np.maximum(sample[:, 0], 1e-12)
cascade_cos2 = 1 - sample[:, 1]
normal_energy = cascade_energy * cascade_cos2 - U
parallel_energy = cascade_energy * sample[:, 1]
passed = normal_energy > 0
outside = normal_energy[passed] + parallel_energy[passed]
outside_cos = np.sqrt(normal_energy[passed] / outside)
weight = cascade_cos2[passed]       # anisotropic density g = cos(theta_in)**2
assert abs(passed.mean() - 0.5) < 0.002


def spectrum(energy):
    return U * energy / (energy + U)**3


windows = [(0.5, 1.0), (2.0, 4.0), (8.0, 12.0), (40.0, 60.0)]
rows = []
for low, high in windows:
    chosen = (outside > low) & (outside < high)
    fraction = chosen.sum() / len(sample)
    predicted = quad(spectrum, low, high)[0]
    assert abs(fraction / predicted - 1) < 0.03
    ordered = np.sort(outside_cos[chosen]**2)
    uniform = (np.arange(len(ordered)) + 0.5) / len(ordered)
    assert np.max(np.abs(ordered - uniform)) < 0.02
    mean_iso = outside_cos[chosen].mean()
    assert abs(mean_iso - 2 / 3) < 0.01
    mean_aniso = np.average(outside_cos[chosen], weights=weight[chosen])
    top = quad(lambda q: q / (q + U)**4 * (q / 5 + U / 3), low, high)[0]
    bottom = quad(lambda q: q / (q + U)**4 * (q / 4 + U / 2), low, high)[0]
    assert abs(mean_aniso - top / bottom) < 0.01
    rows.append((low, high, fraction, predicted, mean_iso, mean_aniso))
assert rows[-1][5] > rows[0][5] + 0.05
peak = minimize_scalar(lambda q: -spectrum(q), bounds=(0.01, 30),
                       method="bounded").x
assert abs(peak - U / 2) < 1e-3


def beam_memory(energy, barrier):
    """Flux at 60 degrees relative to cosine, normalized at the normal."""
    total = energy + barrier
    strength = np.sqrt(total / E_ion)   # low estimate; hard-sphere cascades give 2-3 times this
    cos_in = np.sqrt((energy * 0.25 + barrier) / total)
    return (1 - strength * cos_in) / (1 - strength)


mass = mass_u * const.atomic_mass
speed_out = np.sqrt(2 * E_out * const.e / mass)
wavelength = const.h / (mass * speed_out) / const.angstrom
width = 2 * np.log(9) * step_length
grazing = np.degrees(np.arcsin(wavelength / width))
ion_ratio = np.exp(-v_ionization / speed_out * (1 / 0.5 - 1))

print(f"Zr barrier, rough value: {U:.1f} eV")
print(f"internal energy: {E_in:.1f} eV; external energy: {E_out:.1f} eV")
cone = np.degrees(np.arcsin(np.sqrt(E_out / E_in)))
print(f"internal escape cone half-angle: {cone:.2f} degrees")
for angle in (10, 20, 30, 40):
    result = np.degrees(np.arcsin(
        np.sqrt(E_in / E_out) * np.sin(np.radians(angle))))
    print(f"internal angle {angle} degrees -> external {result:.2f} degrees")
print(f"largest trajectory error in sin^2 of exit angle: {refraction_error:.1e}")
print(f"escape fraction, formula: {E_out / E_in:.4f}")
print(f"escape fraction, planar trajectories: {flat_esc.mean():.4f}")
print(f"mean angle, all internal crossings: {angle_in.mean():.2f} degrees")
print(f"mean internal angle, escaping: {angle_in[flat_esc].mean():.2f} degrees")
print(f"mean external angle, escaping: {angle_flat[flat_esc].mean():.2f} degrees")
print("planar shares in equal fifths of cos^2, grazing to normal:",
      " ".join(f"{q:.4f}" for q in shares[0]))
print(f"share within 30 degrees, trajectories: {collector:.4f}")
print(f"share within 30 degrees, cosine law: {np.sin(np.pi / 6)**2:.4f}")
print(f"E^-2 cascade: escaped share of flux above U: {passed.mean():.4f}")
print(f"E^-2 cascade: peak external energy: {peak:.3f} eV")
print("window: sampled share, formula share, mean cos isotropic, anisotropic")
for low, high, frac, pred, iso, aniso in rows:
    print(f"  {low:.1f}-{high:.1f} eV: {frac:.5f}, {pred:.5f}, "
          f"{iso:.4f}, {aniso:.4f}")
print(f"beam energy for momentum-memory estimate: {E_ion:.0f} eV")
for energy in (E_out, 50.0):
    print(f"beam memory at {energy:.0f} eV, 60 degrees, flux/cosine: "
          f"{beam_memory(energy, U):.4f}")
print(f"corrugation amplitude: {height:.2f} angstrom; period: {period:.1f} angstrom")
print(f"corrugation: rms exit-angle change: {angle_change:.2f} degrees")
print(f"corrugation: escape fraction: {rough_esc.mean():.4f}")
print("corrugated shares in equal fifths of cos^2, grazing to normal:",
      " ".join(f"{q:.4f}" for q in shares[1]))
print(f"barrier 10-90 percent width: {width:.3f} angstrom")
print(f"Zr wavelength at external energy: {wavelength:.5f} angstrom")
print(f"normal wavelength equals width at {grazing:.2f} degrees from grazing")
print(f"thermal energy at {temperature:.0f} K: "
      f"{const.k * temperature / const.e:.4f} eV")
print(f"Zr external speed: {speed_out:.0f} m/s")
print(f"chosen ionization velocity: {v_ionization:.0f} m/s")
print(f"ion flux/cosine at 60 degrees, relative to normal: {ion_ratio:.4f}")
print("finished without a failed check")
```

Running it gives:

```
Zr barrier, rough value: 6.0 eV
internal energy: 11.0 eV; external energy: 5.0 eV
internal escape cone half-angle: 42.39 degrees
internal angle 10 degrees -> external 14.93 degrees
internal angle 20 degrees -> external 30.48 degrees
internal angle 30 degrees -> external 47.87 degrees
internal angle 40 degrees -> external 72.44 degrees
largest trajectory error in sin^2 of exit angle: 1.4e-05
escape fraction, formula: 0.4545
escape fraction, planar trajectories: 0.4545
mean angle, all internal crossings: 45.00 degrees
mean internal angle, escaping: 27.14 degrees
mean external angle, escaping: 45.00 degrees
planar shares in equal fifths of cos^2, grazing to normal: 0.1999 0.2000 0.2000 0.2000 0.2000
share within 30 degrees, trajectories: 0.2500
share within 30 degrees, cosine law: 0.2500
E^-2 cascade: escaped share of flux above U: 0.5000
E^-2 cascade: peak external energy: 3.000 eV
window: sampled share, formula share, mean cos isotropic, anisotropic
  0.5-1.0 eV: 0.00724, 0.00725, 0.6668, 0.6747
  2.0-4.0 eV: 0.04875, 0.04875, 0.6667, 0.6931
  8.0-12.0 eV: 0.05896, 0.05896, 0.6667, 0.7266
  40.0-60.0 eV: 0.03515, 0.03515, 0.6667, 0.7735
beam energy for momentum-memory estimate: 1000 eV
beam memory at 5 eV, 60 degrees, flux/cosine: 1.0220
beam memory at 50 eV, 60 degrees, flux/cosine: 1.1318
corrugation amplitude: 0.10 angstrom; period: 3.2 angstrom
corrugation: rms exit-angle change: 5.01 degrees
corrugation: escape fraction: 0.4542
corrugated shares in equal fifths of cos^2, grazing to normal: 0.1994 0.1995 0.1999 0.2012 0.2000
barrier 10-90 percent width: 1.099 angstrom
Zr wavelength at external energy: 0.01345 angstrom
normal wavelength equals width at 0.70 degrees from grazing
thermal energy at 300 K: 0.0259 eV
Zr external speed: 3252 m/s
chosen ionization velocity: 5000 m/s
ion flux/cosine at 60 degrees, relative to normal: 0.2149
finished without a failed check
```
